# Supersymmetric Ladder Construction of Radial Dirac-Coulomb Functions for n = 2 and 3

## From nodeless seeds to Dirac-Coulomb functions

In a heavy one-electron ion with a point nucleus the Dirac equation gives $2s_{1/2}$ and $2p_{1/2}$ the same energy, although their orbital shapes differ, while $2p_{3/2}$ lies well above them. The radial equation couples two functions, and the nuclear attraction appears in both of its rows. The question is whether this system hides the ladder structure of the Schrödinger-Coulomb problem, in which a nodeless function generates its companions by differentiation. It does, after a constant change of basis.

### The radial system and its behaviour at the nucleus

Hartree atomic units are used, with $c=1/\alpha$. The nucleus is a fixed point charge, $V=-Z/r$, and the electron energy $E=\varepsilon c^2$ includes the rest energy. The spinor has radial parts $G/r$ and $iF/r$, multiplying spherical spinors labelled $\kappa$ and $-\kappa$. With $\zeta=Z/c$ and a prime for $d/dr$,

$$G'+\frac{\kappa}{r}G-\frac{\zeta}{r}F=c(1+\varepsilon)F,\qquad
F'-\frac{\kappa}{r}F+\frac{\zeta}{r}G=c(1-\varepsilon)G. \tag{1}$$

In matrix form, with $\Phi=(G,F)^T$,

$$\Phi'+\frac{M}{r}\Phi=cR\,\Phi,\quad
M=\begin{pmatrix}\kappa&-\zeta\\ \zeta&-\kappa\end{pmatrix},\quad
R=\begin{pmatrix}0&1+\varepsilon\\1-\varepsilon&0\end{pmatrix}. \tag{2}$$

Multiplication gives $M^2=\gamma^2\mathbb 1$, where

$$\gamma=\sqrt{\kappa^2-\zeta^2},\qquad \zeta<|\kappa|. \tag{3}$$

Near $r=0$ the right side of (2) is subdominant. A solution $r^\sigma v$ requires $Mv=-\sigma v$, so $\sigma=\pm\gamma$. Finite potential energy requires $\int(G^2+F^2)\,dr/r$ to converge at the origin, which selects $\sigma=+\gamma$. Normalizability alone would not suffice for $\gamma<1/2$, where $r^{-2\gamma}$ is also integrable. Bound states are sought in the gap $-1<\varepsilon<1$.

### The hyperbolic rotation

The matrix that diagonalizes $M$ is

$$S=\begin{pmatrix}\kappa+\gamma&-\zeta\\-\zeta&\kappa+\gamma\end{pmatrix},\qquad
\binom{u_+}{u_-}=S\binom GF. \tag{4}$$

Direct multiplication, with $\kappa^2-\zeta^2=\gamma^2$, gives

$$SM=\begin{pmatrix}\gamma(\kappa+\gamma)&-\gamma\zeta\\
\gamma\zeta&-\gamma(\kappa+\gamma)\end{pmatrix}
=\begin{pmatrix}\gamma&0\\0&-\gamma\end{pmatrix}S. \tag{5}$$

The determinant of $S$ is $D=(\kappa+\gamma)^2-\zeta^2=2\gamma(\kappa+\gamma)$, and $u_+^2-u_-^2=D(G^2-F^2)$. The transformation thus preserves a difference of squares up to a factor, not the sum: it is a hyperbolic rotation, combined for $\kappa<0$, where $D<0$, with an exchange of the components' roles. The normalization integral of $G^2+F^2$ is therefore not proportional to that of $u_+^2+u_-^2$; a cross term enters.

To transform $R$, put $X=\begin{pmatrix}0&1\\1&0\end{pmatrix}$ and $J=\begin{pmatrix}0&1\\-1&0\end{pmatrix}$. Then $R=X+\varepsilon J$ and $S=(\kappa+\gamma)\mathbb 1-\zeta X$. Since $S$ commutes with $X$, $SXS^{-1}=X$. Since $JX=-XJ$ and $S^{-1}=[(\kappa+\gamma)\mathbb 1+\zeta X]/D$, moving $J$ to the right gives $SJS^{-1}=S^2J/D$. Using $(\kappa+\gamma)^2+\zeta^2=2\kappa(\kappa+\gamma)$,

$$SJS^{-1}=\frac{2(\kappa+\gamma)(\kappa-\zeta X)J}{2\gamma(\kappa+\gamma)}
=\frac1\gamma\begin{pmatrix}\zeta&\kappa\\-\kappa&-\zeta\end{pmatrix}, \tag{6}$$

because $XJ=\mathrm{diag}(-1,1)$. Now define

$$A_s=\frac d{dr}+\frac sr-\frac{Z\varepsilon}s,\qquad
A_s^\dagger=-\frac d{dr}+\frac sr-\frac{Z\varepsilon}s. \tag{7}$$

With $c\zeta=Z$, equations (2), (5) and (6) become

$$A_\gamma u_+=c\left(1+\frac{\varepsilon\kappa}\gamma\right)u_-,\qquad
A_\gamma^\dagger u_-=-c\left(1-\frac{\varepsilon\kappa}\gamma\right)u_+. \tag{8}$$

The regular leading vector obeys $Mv=-\gamma v$. By (5) the upper component of $Sv$ then vanishes, so $u_-\sim r^\gamma$ and $u_+=O(r^{\gamma+1})$.

### Supersymmetric partners

Let $W=s/r-Z\varepsilon/s$. Acting on any $f$,

$$A_s^\dagger A_sf=(-d/dr+W)(f'+Wf)=-f''+(W^2-W')f,$$

and the opposite order changes the sign of $W'=-s/r^2$. With

$$H_s=-\frac{d^2}{dr^2}+\frac{s(s+1)}{r^2}-\frac{2Z\varepsilon}r, \tag{9}$$

this means

$$A_s^\dagger A_s=H_s+\frac{Z^2\varepsilon^2}{s^2},\qquad
A_sA_s^\dagger=H_{s-1}+\frac{Z^2\varepsilon^2}{s^2}. \tag{10}$$

Applying $A_\gamma^\dagger$ to the first equation of (8) gives $A_\gamma^\dagger A_\gamma u_+=c^2(\varepsilon^2\kappa^2/\gamma^2-1)u_+$. Subtracting $Z^2\varepsilon^2/\gamma^2=c^2\varepsilon^2\zeta^2/\gamma^2$ leaves $c^2(\varepsilon^2-1)$. The same steps apply to $u_-$, so

$$H_\gamma u_+=-\lambda^2u_+,\quad H_{\gamma-1}u_-=-\lambda^2u_-,\quad
\lambda=c\sqrt{1-\varepsilon^2}. \tag{11}$$

Each component obeys a Schrödinger-like Coulomb equation with noninteger angular momentum and an energy-dependent coupling $Z\varepsilon$. For later use, the subtraction just made reads

$$c^2\left(\frac{\varepsilon^2\kappa^2}{\gamma^2}-1\right)=\frac{Z^2\varepsilon^2}{\gamma^2}-\lambda^2. \tag{12}$$

### Termination of the ladder and the spectrum

First, $u_-$ cannot vanish identically: (8) would give $u_+\propto r^{-\gamma}e^{Z\varepsilon r/\gamma}$, which is singular. Next, $\varepsilon\le0$ is impossible. With $B=-d/dr+\gamma/r$ one has $B^\dagger B=-d^2/dr^2+\gamma(\gamma-1)/r^2$, hence

$$\int u_-H_{\gamma-1}u_-dr=\int(Bu_-)^2dr+2Z|\varepsilon|\int\frac{u_-^2}r\,dr\ge0,$$

in conflict with the eigenvalue $-\lambda^2<0$. Boundary terms vanish because $u_-\sim r^\gamma$ and $Bu_-=O(r^\gamma)$.

For $\varepsilon>0$, let $w$ be a decaying solution of $H_{s-1}w=-\lambda^2w$ that is $r^s$ times a power series at the origin. This condition must be stated separately: for $s<1$ the second-order equation also allows the behaviour $r^{1-s}$, which vanishes at the origin too. The first-order system (2) ensures that $u_-$ meets the condition with $s=\gamma$. From (10), $H_sA_s^\dagger=A_s^\dagger H_{s-1}$, so $A_s^\dagger w$ solves the problem with index $s$. It also meets the condition for the next step: the differential equation fixes the series as $w\propto r^s(1-Z\varepsilon r/s+\cdots)$, and both the $r^{s-1}$ and $r^s$ terms cancel in $A_s^\dagger w$, leaving $r^{s+1}$ times a power series. Its squared norm is

$$\|A_s^\dagger w\|^2=\left(\frac{Z^2\varepsilon^2}{s^2}-\lambda^2\right)\|w\|^2. \tag{13}$$

Start with $w=u_-$ and $s=\gamma$, then raise $s$ by one repeatedly. The bracket would eventually turn negative, which a norm forbids. The chain must end with $A_N^\dagger w=0$ at some

$$N=\gamma+n_r,\quad n_r=0,1,2,\ldots,\qquad \lambda=\frac{Z\varepsilon}N. \tag{14}$$

Equating this $\lambda$ with (11) gives $1-\varepsilon^2=\zeta^2\varepsilon^2/N^2$, or

$$\varepsilon=\left(1+\frac{\zeta^2}{N^2}\right)^{-1/2}. \tag{15}$$

The terminating equation $w'=(N/r-\lambda)w$ has the nodeless solution

$$w=r^Ne^{-\lambda r}. \tag{16}$$

For $s<N$ the factor in (13) is positive, and $A_sA_s^\dagger w$ is that factor times $w$. Descent with $A_s$ therefore recovers every rung up to a constant.

It remains to see which signs of $\kappa$ are allowed. If $n_r\ge1$, (12) is positive, so neither factor in (8) vanishes. Choosing $u_+$ on the ladder and defining $u_-$ by the first equation then satisfies the second, for either sign. Equal $|\kappa|$ and $n_r$ thus give equal energies.

If $n_r=0$, then $\varepsilon=\gamma/|\kappa|$ and $A_\gamma^\dagger u_-=0$. For $\kappa<0$, (8) gives $u_+=0$ consistently. For $\kappa>0$ it gives $A_\gamma u_+=2cu_-$, whose regular solution is

$$u_+=2c\,r^{-\gamma}e^{\lambda r}\int_0^r t^{2\gamma}e^{-2\lambda t}dt. \tag{17}$$

The integral tends to a positive constant, so $u_+$ grows and there is no bound state. With $n=n_r+|\kappa|$, the allowed states are the usual ones.

The intermediate rungs are not Dirac states of the same $Z$. Writing $\gamma_k=\sqrt{k^2-\zeta^2}$,

$$\gamma_{k+1}^2-(\gamma_k+1)^2=2(k-\gamma_k)>0. \tag{18}$$

A unit step in $\gamma$ misses the next physical value. These rungs are auxiliary functions at fixed $\varepsilon$; the last step, $A_\gamma$, connects the two rotated components of one physical state.

### Descending the ladder

Since $Z\varepsilon/s=\lambda N/s$, each step uses

$$A_s\left(r^pe^{-\lambda r}\right)=\left[(p+s)r^{p-1}-\lambda\left(1+\frac Ns\right)r^p\right]e^{-\lambda r}. \tag{19}$$

Let $x=\lambda r$. For $n_r=1$, $N=\gamma+1$ and the seed itself is $u_+=r^{\gamma+1}e^{-x}$. Equation (19) gives

$$A_\gamma u_+=(2\gamma+1)r^\gamma e^{-x}\left(1-\frac x\gamma\right). \tag{20}$$

For $n_r=2$, $N=\gamma+2$, and the first step is

$$A_{\gamma+1}r^{\gamma+2}e^{-x}=(2\gamma+3)r^{\gamma+1}e^{-x}\left(1-\frac x{\gamma+1}\right). \tag{21}$$

Drop the constant $2\gamma+3$ and call the rest $u_+$. In the second step $1+N/\gamma=2(\gamma+1)/\gamma$. The coefficient of $-x$ is $2(\gamma+1)/\gamma+2=2(2\gamma+1)/\gamma$, and that of $x^2$ is $2/\gamma$. Thus

$$A_\gamma u_+=(2\gamma+1)r^\gamma e^{-x}\left[1-\frac{2x}\gamma+\frac{2x^2}{\gamma(2\gamma+1)}\right]. \tag{22}$$

Write $p$ for the polynomial in $u_+$ and $q$ for that in $u_-$:

- $n_r=0$: $q=1$, $p=0$;
- $n_r=1$: $q=1-x/\gamma$, $p=1$;
- $n_r=2$: $q$ is the bracket in (22), $p=1-x/(\gamma+1)$.

For $n_r\ge1$, (8) gives $u_-=\gamma(2\gamma+1)r^\gamma e^{-x}q/[c(\gamma+\varepsilon\kappa)]$. The inverse of (4) is $G=[(\kappa+\gamma)u_++\zeta u_-]/D$, $F=[\zeta u_++(\kappa+\gamma)u_-]/D$. Extracting the coefficient of $q$ into a constant $K$,

$$\begin{aligned}
G&=Kr^\gamma e^{-x}[\zeta q+\eta xp],\\
F&=Kr^\gamma e^{-x}\left[(\kappa+\gamma)q+\frac{\eta\zeta}{\kappa+\gamma}xp\right],\\
\eta&=\frac{(\kappa+\gamma)c(\gamma+\varepsilon\kappa)}{\lambda\gamma(2\gamma+1)}.
\end{aligned}\tag{23}$$

For $n_r=0$ the same form holds with $\eta=0$. These expressions cover all $n=2$ and $n=3$ states.

### Normalization

For $n_r=0$, $\zeta^2+(\kappa+\gamma)^2=2\kappa(\kappa+\gamma)$ gives

$$K^{-2}=2\kappa(\kappa+\gamma)\frac{\Gamma(2\gamma+1)}{(2\lambda)^{2\gamma+1}}. \tag{24}$$

For $n_r\ge1$, let $P=\|u_+\|^2$ and $b=1+\varepsilon\kappa/\gamma$. Equations (8), (10) and (12) give $\|u_-\|^2=(\varepsilon\kappa/\gamma-1)P/b$, so $P+\|u_-\|^2=2\varepsilon\kappa P/(\gamma b)$.

The cross term needs $\langle1/r\rangle_+$, the mean in $u_+$. Treat $g=Z\varepsilon$ in $H_\gamma$ as a free parameter at fixed $\gamma$. The eigenvalue is $-g^2/N^2$, and the Hellmann-Feynman theorem gives $-2\langle1/r\rangle_+=-2g/N^2$, hence $\langle1/r\rangle_+=\lambda/N$. Since $\int u_+u_+'dr=0$,

$$\int u_+u_-dr=\frac P{cb}\left(\frac{\gamma\lambda}N-\frac{\lambda N}\gamma\right)
=-\frac{\lambda(N^2-\gamma^2)}{cb\gamma N}P. \tag{25}$$

Before $K$ is extracted, the inverse of (4) gives

$$\int(G^2+F^2)dr=\frac{2(\kappa+\gamma)}{D^2}\left[\kappa(P+\|u_-\|^2)+2\zeta\int u_+u_-dr\right].$$

With $\lambda/c=\zeta\varepsilon/N$, the square bracket is

$$\frac{2\varepsilon P}{\gamma b}\left[\kappa^2-\zeta^2+\frac{\zeta^2\gamma^2}{N^2}\right]
=\frac{2\varepsilon P}{\gamma b}\frac{\gamma^2}{\varepsilon^2}
=\frac{2\gamma^2P}{\varepsilon(\gamma+\varepsilon\kappa)}, \tag{26}$$

by (15). The unnormalized integral is therefore $P/[\varepsilon(\kappa+\gamma)(\gamma+\varepsilon\kappa)]$. Dividing the square of the extracted coefficient, $\gamma(2\gamma+1)/[c(\gamma+\varepsilon\kappa)D]$, by this integral gives

$$K^2=\frac{\varepsilon(2\gamma+1)^2}{4c^2(\kappa+\gamma)(\gamma+\varepsilon\kappa)P}. \tag{27}$$

For $n_r=1$, $P=P_1=\Gamma(2\gamma+3)/(2\lambda)^{2\gamma+3}$. For $n_r=2$, the squared norm of (21) is $\lambda^2[N^2/(\gamma+1)^2-1]$ times that of its seed. Using $N^2-(\gamma+1)^2=2\gamma+3$ and removing $(2\gamma+3)^2$,

$$P=\frac{\lambda^2\Gamma(2\gamma+5)}{(\gamma+1)^2(2\gamma+3)(2\lambda)^{2\gamma+5}}
=\frac{\gamma+2}{2(\gamma+1)^2}P_1. \tag{28}$$

We take $K>0$.

The weight of $F$ follows without further integrals. If the rest-energy term is multiplied by $\mu$, rescaling lengths by $1/\mu$ shows that $E=\mu\varepsilon c^2$ at fixed $\zeta$. Differentiation at $\mu=1$ gives $\int(G^2-F^2)dr=\varepsilon$, and normalization then gives

$$\int F^2dr=\frac{1-\varepsilon}2. \tag{29}$$

### Two limits

Let $c\to\infty$ at fixed $Z$, so $\gamma\to|\kappa|$ and $\lambda\to Z/n$. For $\kappa>0$, $\eta$ grows as $c$ while $\zeta$ falls as $1/c$, leaving $G\propto r^{\kappa+1}e^{-x}p$, with orbital angular momentum $l=\kappa$. For $\kappa<0$, $\kappa+\gamma$ and $\gamma+\varepsilon\kappa$ are both of order $\zeta^2$, so $\eta/\zeta=O(\zeta^2)$. Then $G\propto r^{|\kappa|}e^{-x}q$, with $l=|\kappa|-1$. These are the Schrödinger functions; the two rotated components supply the two orbital types.

In the opposite limit, $\zeta\to|\kappa|$, $\gamma$ tends to zero. Beyond it the exponents are imaginary and the construction fails. Even below it, for $|\kappa|=1$, the spinor scales as $r^{\gamma-1}$ and diverges at the point nucleus. A finite nucleus removes this divergence and changes the potential on which the factorization rests.

### Hydrogenlike tantalum

For Ta$^{72+}$, $Z=73$ and $\zeta=0.532707$. With $|\kappa|=1$, $\gamma=\sqrt{1-0.283777}=0.846300$. The auxiliary value $\gamma+1=1.846300$ differs from the physical $1.927751$ for $|\kappa|=2$, as (18) requires.

For $2s_{1/2}$, $\kappa=-1$ and $n_r=1$. Equations (14) and (15) give $N=1.846300$, $\varepsilon=0.960807$ and $\lambda=73(0.960807)/1.846300=37.989\ \mathrm{bohr}^{-1}$. From (23),

$$\eta=\frac{(-0.153700)(137.036)(-0.114507)}{37.989(0.846300)(2.692600)}=0.02786.$$

The brackets of $G$ and $F$ are then

$$\begin{aligned}
g(x)&=0.5327(1-x/0.8463)+0.0279x=0.5327-0.6016x,\\
f(x)&=-0.1537(1-x/0.8463)-0.0966x=-0.1537+0.0851x.
\end{aligned}$$

The node of $G$ is at $x=0.8855$, or $r=0.02331$ bohr, 15% inside the Schrödinger value $2/Z=0.02740$ bohr. At $r=1/Z$, $x=0.5204$, $g=0.2196$ and $f=-0.1094$. The common factor with $K=480.43$ is $7.563$, so $G=1.661$ and $F=-0.828\ \mathrm{bohr}^{-1/2}$. Locally $|F|$ is half of $G$, although (29) gives $F$ only 1.96% of the total weight. The ratio $|f/g|$ is already $0.1537/0.5327=0.29$ at the origin and rises as $g$ falls towards its node; beyond the node it passes through zero at $x=1.81$ and tends to $0.0851/0.6016=0.14$ at large $x$.

For $3s_{1/2}$, $\lambda=25.210\ \mathrm{bohr}^{-1}$ and $\eta=0.05010$. Inserting the quadratic $q$ gives $g(x)=0.5327-1.2088x+0.4404x^2$. Its zeros, $x=0.5515$ and $2.1932$, lie at $r=0.0219$ and $0.0870$ bohr.

The energies, with the rest energy subtracted, are:

| States | $E-c^2$ (hartree) |
|---|---|
| $2s_{1/2},\,2p_{1/2}$ | $-736.0$ |
| $2p_{3/2}$ | $-678.4$ |
| $3s_{1/2},\,3p_{1/2}$ | $-320.5$ |
| $3p_{3/2},\,3d_{3/2}$ | $-303.3$ |
| $3d_{5/2}$ | $-298.4$ |

The $2s_{1/2}$ binding energy is 20.03 keV. The Schrödinger $n=2$ energy is $-666.1$ hartree, so the Dirac binding is larger by 10.5% of that value for $2s_{1/2}$ and by 1.8% for $2p_{3/2}$. The $2p$ splitting is 57.6 hartree.

Direct numerical integration of (1) tests these levels without using $\gamma$. Up to $n=3$ it finds three levels for $\kappa=-1$ but two for $\kappa=1$, confirming the missing nodeless state. Binding energies agree to a few parts in $10^{12}$, as the numerical output shows. That agreement concerns the Dirac-Coulomb model: nuclear size, recoil and radiative corrections are omitted, and they would affect the real ion, including the degeneracy of $2s_{1/2}$ and $2p_{1/2}$. Nuclear size alone already moves the digits shown: a uniformly charged nucleus of rms radius 5.3 to 5.4 fm raises $2s_{1/2}$ by 0.16 hartree (to $-735.8$ hartree, or 20.02 keV binding), $3s_{1/2}$ by 0.05 hartree and $2p_{1/2}$ by 0.01 hartree. Radiative corrections come in addition and are not estimated here.

## Numbers as computed

```
Hydrogenlike Ta72+, point nucleus, Dirac-Coulomb
Z = 73, c = 137.035999 a.u., zeta = 0.532707
gamma for |kappa|=1: 0.846300
gamma for |kappa|=2: 1.927751
gamma for |kappa|=3: 2.952325
gamma(1)+1 = 1.846300 (not gamma(2))
state kappa nr N eps lambda[1/bohr] E-c^2[hartree]
2s1/2 -1 1 1.846300 0.9608069 37.98890 -736.0014
2p1/2 +1 1 1.846300 0.9608069 37.98890 -736.0014
2p3/2 -2 0 1.927751 0.9638754 36.50000 -678.3781
3s1/2 -1 2 2.846300 0.9829331 25.20961 -320.4972
3p1/2 +1 2 2.846300 0.9829331 25.20961 -320.4972
3p3/2 -2 1 2.927751 0.9838469 24.53106 -303.3363
3d3/2 +2 1 2.927751 0.9838469 24.53106 -303.3363
3d5/2 -3 0 2.952325 0.9841084 24.33333 -298.4268
state kappa+gamma eta K[bohr^(-gamma-1/2)] int F^2
2s1/2 -0.153700 0.027860 4.804330e+02 0.019597
2p1/2 1.846300 5.281629 3.489337e+01 0.019597
2p3/2 -0.072249 0.000000 1.412156e+04 0.018062
3s1/2 -0.153700 0.050096 2.630496e+02 0.008533
3p1/2 1.846300 8.056449 2.074279e+01 0.008533
3p3/2 -0.072249 0.001722 8.707632e+03 0.008077
3d3/2 3.927751 9.131337 1.195875e+02 0.008077
3d5/2 -0.047675 0.000000 5.088724e+04 0.007946
2s1/2 binding = 20.0276 keV
2p1/2 binding = 20.0276 keV
2p3/2 binding = 18.4596 keV
2p3/2 - 2p1/2 splitting = 57.6234 hartree
2s1/2 F-bracket coefficient eta*zeta/(kappa+gamma) = -0.096561
2s1/2 node of G: r = 0.023309 bohr
Schroedinger 2s node: r = 0.027397 bohr
Schroedinger n=2 energy = -666.1250 hartree
2s1/2 at r = 1/Z = 0.013699 bohr:
  G = 1.661151, F = -0.827693 bohr^(-1/2)
levels found by integration, n<=3, by kappa: {-1: 3, 1: 2, -2: 2, 2: 1, -3: 1}
largest relative binding-energy deviation = 4.1e-12
largest scaled Dirac-equation residual = 9.6e-15
largest norm deviation = 2.2e-14
largest deviation of int F^2 from (1-eps)/2 = 4.3e-16
largest overlap of different levels = 1.2e-15
Schroedinger overlap deficit at 100c = 8.9e-07
```
